# Screening a Ferroelectric Film: Carriers per Surface Cell and First Correction

## The bare film

Consider a ferroelectric film 10 nm thick with a polarization of 20 µC/cm² normal to its faces and a relative permittivity of 30. If no mobile charge reached the faces and the polarization stayed in place, the film would hold a potential difference of about 7.5 V between them. The field behind this voltage, 0.75 V/nm, points against the polarization and works to destroy it. An ordinary ferroelectric would not stay uniformly polarized in such a field, so the 7.5 V shows how strongly screening is needed and is not a voltage to expect in an experiment.

The voltage also undermines the assumption that the film is a passive insulator. Suppose the band gap is 6 eV, a rough size for hafnia. The valence band edge at one face then lies about 1.5 eV above the conduction band edge at the other, and electrons can lower their energy by crossing the film. To stay uniformly polarized, this film therefore needs screening charge. How much it needs, counted per surface cell, helps us judge whether electrodes, surface defects or adsorbed ions could supply it.

## Charge on the faces

Let the film occupy $0<z<d$, with spontaneous polarization $P>0$ along $+z$, uniform inside and zero outside. Here $P$ is the normal component, defined at zero field. We hold $P$ fixed and add the linear response to a field $E$ separately, so the total polarization is

$$P_{\rm tot}=P+\epsilon_0(\epsilon_r-1)E .$$

The bound charge density of the spontaneous part is $\rho_b=-dP/dz$. Integrating across each face gives the bound charge per area:

$$\sigma_b(0)=-(P-0)=-P,\qquad \sigma_b(d)=-(0-P)=+P .$$

Now place free charge $+s$ per area at the left face and $-s$ at the right face. The displacement is

$$D=\epsilon_0E+P_{\rm tot}=\epsilon_0\epsilon_rE+P .$$

Gauss's law reads $dD/dz=\rho_{\rm free}$. To the left of all the free charge $D=0$, because no external field is applied. Crossing the left free charge raises $D$ by $s$, so inside the film $D=s$ and

$$E=\frac{s-P}{\epsilon_0\epsilon_r}. \tag{1}$$

The potential difference between the right and left faces is $-Ed$:

$$V=\frac{(P-s)\,d}{\epsilon_0\epsilon_r}. \tag{2}$$

For $s=0$ this is the voltage of the bare film,

$$V_0=\frac{Pd}{\epsilon_0\epsilon_r}
=\frac{(0.200\ \mathrm{C/m^2})(10\times10^{-9}\ \mathrm{m})}{30\,\epsilon_0}
\approx 7.5\ \mathrm{V}.$$

## Leading order: full screening

Equation (1) gives $E=0$ when $s=P$. If each carrier has charge of magnitude $e$, the required number per area at each face is

$$n_0=\frac{P}{e}
=\frac{0.200\ \mathrm{C/m^2}}{1.602\times10^{-19}\ \mathrm{C}}
\approx 1.25\ \mathrm{nm^{-2}}
=1.25\times10^{14}\ \mathrm{cm^{-2}} .$$

The thickness and the permittivity have dropped out. When charge is missing, the permittivity sets how large the field is, and the thickness then sets the voltage. Neither affects how much charge removes the field. Carriers of charge $Ze$ would be needed at density $P/(Ze)$.

For a square surface cell of side 0.5 nm the area is $A=0.25\ \mathrm{nm^2}$. One carrier per cell is a density $1/A=4.0\ \mathrm{nm^{-2}}$, or $4.0\times10^{14}\ \mathrm{cm^{-2}}$. The number of screening carriers per cell is

$$\nu_0=n_0A=\frac{PA}{e}=1.25\times0.25\approx0.31 ,$$

which is one carrier for every 3.2 cells. The result scales with the square of the cell side: it is 0.20 for a side of 0.4 nm and 0.45 for 0.6 nm. For cells of this size the answer stays below one carrier per cell, but it is never a trace amount. If singly charged surface defects did all the screening, about a third of the cells would have to hold one.

The polarization that would call for one carrier per cell follows from $\nu_0=1$:

$$P_1=\frac{e}{A}\approx 64\ \mathrm{\mu C/cm^2}.$$

The given polarization is a little under a third of this.

## The count depends on the termination

The bound charge $\pm P$ assumes that the faces carry no charge when the spontaneous polarization is zero. This is a condition on how the crystal ends. Suppose one electron per surface cell is taken from the right face and fixed on the left face. The left face gains $-e/A$ and the right face gains $+e/A$. Both changes have the same sign as the bound charge already there, so full screening now requires

$$n=\frac{P}{e}+\frac1A\approx1.25+4.00=5.25\ \mathrm{nm^{-2}} .$$

This change is larger than the original estimate, although the interior of the film is unaltered.

A slab of discrete charged planes shows the same thing without using the continuum formula for bound charge. Let the planes carry alternately $-2e$ and $+2e$ per cell, with a repeat length $c=0.5$ nm, and give the two outermost negative planes half the charge, $-e$ each. With the positive planes midway between the negative ones, this slab is neutral and has no dipole moment. Displacing the positive planes by $u$ gives a dipole moment per volume

$$P=\frac{2e\,u}{Ac}.$$

For $u=0.078$ nm,

$$\frac{P}{e}=\frac{2\times0.078}{0.25\times0.5}\approx1.25\ \mathrm{nm^{-2}},$$

which is the polarization considered here. Summing the potentials of all planes, and asking which outer sheets make the potential change over one central period vanish, gives $1.2483\ \mathrm{nm^{-2}}$, equal to $P/e$. After one electron per cell is moved between the outer planes, the same sum gives $5.2483\ \mathrm{nm^{-2}}$. The rest of these notes assumes the nonpolar termination.

## What real electrodes hold

The leading-order result places the free charge right at the film faces. In a metal this charge occupies a layer of finite depth, and the potential drop across that layer must be paid for by the film. Take two identical, short-circuited electrodes, each much thicker than its screening length $\lambda$, with background permittivity $\epsilon_m$.

Let $\phi$ be the potential measured from the deep interior of the electrodes, which is the same on both sides because they are shorted. A positive $\phi$ attracts electrons and so produces negative charge. In linear Thomas–Fermi screening,

$$\rho_{\rm free}=-\frac{\epsilon_0\epsilon_m}{\lambda^2}\,\phi .$$

Poisson's equation, $-\epsilon_0\epsilon_m\phi''=\rho_{\rm free}$, becomes $\phi''=\phi/\lambda^2$. In the left electrode the solution that vanishes far from the film is $\phi=\phi_L e^{z/\lambda}$. Its total charge per area is

$$s=\int_{-\infty}^{0}\rho_{\rm free}\,dz
=-\frac{\epsilon_0\epsilon_m}{\lambda^2}\,\phi_L\lambda
\quad\Longrightarrow\quad
\phi_L=-\frac{s\lambda}{\epsilon_0\epsilon_m}.$$

The right electrode carries $-s$, so $\phi_R=+s\lambda/(\epsilon_0\epsilon_m)$. The voltage across the film is therefore

$$V=\phi_R-\phi_L=\frac{2s\lambda}{\epsilon_0\epsilon_m}.$$

Setting this equal to (2) and cancelling $\epsilon_0$,

$$\frac{(P-s)d}{\epsilon_r}=\frac{2s\lambda}{\epsilon_m}.$$

Multiplying by $\epsilon_r/d$ gives

$$P-s=\eta s,\qquad \eta=\frac{2\lambda\epsilon_r}{\epsilon_m d},$$

and hence

$$s=\frac{P}{1+\eta}. \tag{3}$$

The parameter $\eta$ compares the voltage lost in the two screening layers with the voltage the film can develop, for equal charge. It is the small parameter of the problem.

## The first correction

To expand (3) with a known remainder, write

$$\frac1{1+\eta}=1-\eta+\frac{\eta^2}{1+\eta},$$

which is verified by multiplying both sides by $1+\eta$: the right side becomes $(1-\eta^2)+\eta^2=1$. For $\eta\ll1$,

$$n=\frac{s}{e}\approx\frac{P}{e}\left(1-\frac{2\lambda\epsilon_r}{\epsilon_m d}\right). \tag{4}$$

The correction is negative: shorted electrodes hold less charge than full screening requires. It falls as $1/d$ and is larger for a film of high permittivity, because such a film tolerates missing charge at a smaller cost in voltage.

The errors relative to the full model result (3) are simple. The leading term $P$ exceeds $s$ by the fraction $P/s-1=\eta$. The corrected form differs from $s$ by the fraction

$$\frac{P(1-\eta)}{s}-1=(1-\eta)(1+\eta)-1=-\eta^2 .$$

Take $\lambda=0.05$ nm and $\epsilon_m=1$ with the film above. Then

$$\eta=\frac{2\times0.05\times30}{1\times10}=0.30 .$$

The leading term overestimates the charge held by 30%. The first correction gives $s/P\approx0.70$, which is 9% too low. Equation (3) gives $s/P=1/1.30\approx0.77$, and a numerical solution of Poisson's equation through both electrodes and the film agrees with it. The density held is

$$n\approx0.77\times1.25\approx0.96\ \mathrm{nm^{-2}},$$

or $0.24$ carrier per cell in place of $0.31$. The correction matters for the field in the film, but it leaves the comparison with one carrier per cell unchanged in character.

For a film of 30 nm with the same electrodes, $\eta=0.10$, and (4) is then within 1% of (3).

## The voltage that remains

Substituting (3) into (2), with $P-s=P\eta/(1+\eta)$, gives

$$V=V_0\,\frac{\eta}{1+\eta}\approx V_0\,\eta\,(1-\eta).$$

The leading part is

$$V_0\eta=\frac{Pd}{\epsilon_0\epsilon_r}\,\frac{2\lambda\epsilon_r}{\epsilon_m d}
=\frac{2\lambda P}{\epsilon_0\epsilon_m}.$$

Both $d$ and $\epsilon_r$ cancel. Making the film thicker sends the residual field to zero as $1/d$, while the residual voltage tends to a constant. For a given $P$, only a shorter effective screening length $\lambda/\epsilon_m$ lowers that constant.

In the example the full expression gives

$$V=7.53\times\frac{0.30}{1.30}\approx1.7\ \mathrm{V},$$

which corresponds to a field of 0.17 V/nm opposing the polarization. Missing less than a quarter of the screening charge thus leaves a substantial field.

## The opposite limit

When $\eta\gg1$, the electrodes screen poorly on the scale set by the film. Factoring $\eta$ out of the denominator of (3),

$$s=\frac{P}{\eta}\,\frac{1}{1+1/\eta}
\approx\frac{P}{\eta}\left(1-\frac1\eta\right),
\qquad
V=\frac{V_0}{1+1/\eta}\approx V_0\left(1-\frac1\eta\right).$$

The charge held now vanishes as $1/\eta$, and the voltage returns to that of the bare film. The numerical solution was tested in this limit with a screening length of 1000 nm, for which $\eta=6000$: less than 0.1% of $P$ is screened, and the voltage agrees with $V_0$ to within 0.1%. This is a limit of the linear model with $P$ held fixed. In a real poor conductor, potential drops of several volts would cause strong accumulation or depletion, which linear screening does not describe.

## Reversing the polarization

Equation (3) is linear in $P$, so reversing $P$ reverses $s$. The charge on each electrode changes by $2s$, and for full screening the change in carrier density is

$$\frac{2P}{e}\approx2.5\ \mathrm{nm^{-2}},$$

or about 0.62 carrier per cell. With the electrodes of the example it is $2\times0.96\approx1.9\ \mathrm{nm^{-2}}$. The density present in one state and the density transferred in switching differ by a factor of two, and a comparison with a measured switching charge must use the second.

## How far to trust the numbers

The full-screening density $P/e$ rests on Gauss's law, a uniform polarization and a nonpolar termination. If the film splits into domains of opposite polarization, the bound charge alternates along the face, and its average no longer fixes the local carrier density.

The corrected density is less secure. Each electrode drops about 0.87 V, nearly two thirds of it within one screening length. That length is shorter than an atomic spacing, so a continuum description of the screening is rough. The model also omits interface chemistry and trapped charge.

Holding $P$ fixed is a serious limit in the 10 nm example. Take the simplest double-well energy, quadratic plus quartic in the total polarization, with the given polarization and permittivity. Its polar state becomes unstable in a constant opposing field of

$$\frac{P}{3\sqrt3\,\epsilon_0(\epsilon_r-1)}\approx0.15\ \mathrm{V/nm},$$

which is about the size of the residual field found above. The residual field shrinks along with the polarization, so a weakened polar state may survive, but linear dielectric response is no longer a safe guide. The estimate is therefore about 0.3 carrier per cell for full screening. The value 0.24 for shorted metal electrodes applies only if the spontaneous polarization keeps its given value. The computed values are listed in the numerical output below.

## Table of computed values

```
INPUTS
polarization P                      20.0 microC/cm^2
polarization P                      0.200 C/m^2
elementary charge                   1.602177e-19 C
surface cell side                   0.50 nm
surface cell area                   0.250 nm^2
film thickness                      10.0 nm
film relative permittivity          30.0
electrode screening length          0.050 nm
electrode relative permittivity     1.0
FULL SCREENING
required density P/e                1.2483 nm^-2
required density P/e                1.248e+14 cm^-2
one carrier per cell                4.000 nm^-2
one carrier per cell                4.000e+14 cm^-2
carriers per cell                   0.3121
cells per carrier                   3.204
P equal to one carrier per cell     64.09 microC/cm^2
carriers per cell, side 0.4 nm      0.1997
carriers per cell, side 0.5 nm      0.3121
carriers per cell, side 0.6 nm      0.4494
DISCRETE SLAB
plane charge per cell               2.0 e
slab period                         0.50 nm
ion displacement giving P           0.0780 nm
density found by root search        1.2483 nm^-2
density after reversal              -1.2483 nm^-2
change on reversal                  2.4966 nm^-2
density, one electron/cell moved    5.2483 nm^-2
FILM BETWEEN ELECTRODES
voltage with no screening           7.529 V
screened fraction, formula          0.7692
screened fraction, Poisson solution 0.7692
density held by shorted electrodes  0.9602 nm^-2
carriers per cell held              0.2401
voltage left across film            1.737 V
residual field magnitude            0.1737 V/nm
voltage drop in each electrode      0.869 V
```
